# Logarithmic divergence of direct MP2 and ring CCD in the electron gas: verification in Python

```python
"""Ring CCD and direct second-order energy of the unpolarized 3D electron gas.

Result under test: with kinetic-energy gaps the second-order direct energy per
electron varies as 2 A ln(q_min) hartree, while ring CCD is finite and tends to
A ln(r_s) + constant for r_s -> 0, where A = (1 - ln 2)/pi^2.
Symbols: q, k in units of the Fermi wavenumber kF; gaps in hbar^2 kF^2/m;
alpha = (4/(9 pi))^(1/3), kF a0 = 1/(alpha r_s);
g = 1 + (sum of ring amplitudes over the partner excitation);
kappa = alpha r_s/(pi^2 q^2) is the coupling at momentum transfer q.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad

pi = np.pi
alpha = (4 / (9 * pi)) ** (1 / 3)
A = (1 - np.log(2)) / pi**2
C = 2 * (1 - np.log(2)) / 3
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
hartree_eV = hartree / sc.e


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def excitations(q, n=24):
    """Gaps and volume weights of the allowed region |k|<1, |k+q|>1."""
    if q >= 2:
        z, w = gauss(-1, 1, n)
        return q * z + q * q / 2, pi * (1 - z * z) * w
    low, wlow = gauss(0, q - q * q / 2, n)
    v, wv = gauss(0, 1, n)
    high = q * (1 - q * v) + q * q / 2
    return (np.concatenate([low, high]),
            np.concatenate([2 * pi * low * wlow / q,
                            pi * q * v * (2 - q * v) * q * wv]))


def solve_ring(gap, weight, kappa):
    """Physical solution g and g-1 (the latter without cancellation)."""
    kernel = weight[None, :] / (gap[:, None] + gap[None, :])
    g = np.ones(len(gap))
    for _ in range(80):
        g = 0.5 * (g + 1 / (1 + kappa * (kernel @ g)))
    screening = kappa * (kernel @ g)
    assert np.max(np.abs(g * (1 + screening) - 1)) < 1e-10
    return g, -g * screening


def pair_integral(gap, weight):
    return weight @ (1 / (gap[:, None] + gap[None, :])) @ weight


def q_grid(qmin):
    """Nodes and weights for the integral over q from qmin to infinity."""
    nodes, weights = [], []
    edges = np.linspace(np.log(qmin), np.log(2), 9)
    for lo, hi in zip(edges[:-1], edges[1:]):
        t, w = gauss(lo, hi, 10)
        nodes.append(np.exp(t))
        weights.append(w * np.exp(t))
    t, w = gauss(0, 1, 16)
    nodes.append(2 / t)
    weights.append(2 * w / t**2)
    return np.concatenate(nodes), np.concatenate(weights)


def second_density(q):
    return -3 / (4 * pi**4) * pair_integral(*excitations(q)) / q**2


def ring_density(q, rs):
    gap, weight = excitations(q)
    change = solve_ring(gap, weight, alpha * rs / (pi * q) ** 2)[1]
    return 3 / (4 * pi**2 * alpha * rs) * (weight @ change)


def second_energy(qmin):
    q, w = q_grid(qmin)
    return sum(wi * second_density(qi) for qi, wi in zip(q, w))


def ring_energy(rs):
    q, w = q_grid(1e-4 * np.sqrt(alpha * rs))
    return sum(wi * ring_density(qi, rs) for qi, wi in zip(q, w))


# SI prefactors of the coupling and of the energy, built from constants
rs_si = 1.0
kF = 1 / (alpha * rs_si * a0)
density = 3 / (4 * pi * (rs_si * a0) ** 3)
unit = sc.hbar**2 * kF**2 / sc.m_e
coulomb = sc.e**2 / (sc.epsilon_0 * kF**2)
states = 2 * kF**3 / (2 * pi) ** 3
assert abs(coulomb * states / unit / (alpha * rs_si / pi**2) - 1) < 1e-7
prefactor = 0.5 * kF**3 / (2 * pi) ** 3 / density * coulomb * states * 4 * pi
assert abs(prefactor / hartree / (3 / (4 * pi**2 * alpha * rs_si)) - 1) < 1e-7

# Unfactorized spin-orbital ring CCD on a small momentum lattice
points = [np.array(n) for n in product((-1, 0, 1), repeat=3)]
occupied = [n for n in points if n @ n <= 1]
virtual = [n for n in points if n @ n > 1]
pairs = [(i, a) for i in occupied for a in virtual]
transfer = np.array([a - i for i, a in pairs])
lattice_gap = np.array([(a @ a - i @ i) / 2 for i, a in pairs])
strength = 0.06
v = strength / np.sum(transfer**2, axis=1)
same = np.all(transfer[:, None] == transfer[None], axis=2) * v
opposite = np.all(transfer[:, None] == -transfer[None], axis=2) * v
spin = np.ones((2, 2))
ring_A, ring_B = np.kron(spin, same), np.kron(spin, opposite)
gap2 = np.tile(lattice_gap, 2)
denominator = gap2[:, None] + gap2[None, :]
t = np.zeros_like(ring_B)
for _ in range(70):
    tA = t @ ring_A
    t = 0.5 * (t - (ring_B + tA + tA.T + t @ ring_B @ t) / denominator)
tA = t @ ring_A
residual = denominator * t + ring_B + tA + tA.T + t @ ring_B @ t
assert np.max(np.abs(residual)) < 1e-10
lattice_full = 0.5 * np.sum(ring_B * t)
lattice_second = -0.5 * np.sum(ring_B**2 / denominator)
lattice_factored = 0.0
for qvec in np.unique(transfer, axis=0):
    gaps = lattice_gap[np.all(transfer == qvec, axis=1)]
    kap = strength / (qvec @ qvec)
    lattice_factored += kap * np.sum(
        solve_ring(gaps, 2 * np.ones(len(gaps)), kap)[1])
assert abs(lattice_full / lattice_factored - 1) < 1e-8
assert abs(lattice_full / lattice_second - 1) > 0.02


# Continuum ring CCD against the frequency integral over the polarizability
def polarizability(q, w):
    u, p, m = w / q, 1 + q / 2, 1 - q / 2
    return 2 * pi * (1 + (u * u + 1 - q * q / 4) / (2 * q)
                     * np.log((p * p + u * u) / (m * m + u * u))
                     - u * (np.arctan(p / u) + np.arctan(m / u)))


def sphere_slice(z, q, w):
    d = q * z + q * q / 2
    return pi * (1 - z * z) * 2 * d / (d * d + w * w)


direct = quad(sphere_slice, -1, 1, args=(0.7, 0.5))[0]
assert abs(direct / polarizability(0.7, 0.5) - 1) < 1e-8
frequency_errors = []
for q in (0.5, 1.5, 3.0):
    gap, weight = excitations(q)
    kap = alpha / (pi * q) ** 2
    ccd = kap * (weight @ solve_ring(gap, weight, kap)[1])

    def integrand(w):
        x = kap * polarizability(q, w)
        return (np.log1p(x) - x) / pi

    rpa = (quad(integrand, 0, 5, limit=200)[0]
           + quad(integrand, 5, 200, limit=200)[0])
    frequency_errors.append(abs(ccd / rpa - 1))
assert max(frequency_errors) < 1e-5

# Small-q second-order coefficient and logarithmic divergence
C_numeric = dblquad(lambda y, x: x * y / (x + y), 0, 1, 0, 1)[0]
assert abs(C_numeric / C - 1) < 1e-6
pair_ratio = pair_integral(*excitations(1e-3)) / (4 * pi**2 * C * 1e-3)
assert abs(pair_ratio - 1) < 1e-3
cutoffs = [1e-1, 1e-2, 1e-3, 1e-4]
E2 = [second_energy(c) for c in cutoffs]
second_slope = (E2[2] - E2[3]) / np.log(10)
assert abs(second_slope / (2 * A) - 1) < 1e-3

# Small-q ring function, its third-order term and its bound
x, wx = gauss(0, 1, 32)


def G(lam):
    return (x * wx) @ solve_ring(x, x * wx, lam)[1]


third = 2 * quad(lambda s: s * (1 - s * np.log(1 + 1 / s)) ** 2, 0, 1)[0]
third_numeric = (G(1e-3) + 1e-3 * pair_integral(x, x * wx)) / 1e-6
assert abs(third_numeric / third - 1) < 1e-2
assert all(-0.5 < G(lam) < 0 for lam in (1e-3, 1.0, 1e3, 1e6))

# Sum rule and plasmon limit that saturate the small-q ring energy
for q in (0.3, 1.2, 2.5):
    gap, weight = excitations(q)
    kap = alpha / (pi * q) ** 2
    g = solve_ring(gap, weight, kap)[0]
    rule = weight @ (gap * g) + kap / 2 * (weight @ g) ** 2
    assert abs(rule / (2 * pi * q * q / 3) - 1) < 1e-8
gap, weight = excitations(1e-3)
kap = alpha * rs_si / (pi * 1e-3) ** 2
g = solve_ring(gap, weight, kap)[0]
plasmon_ring = kap * (weight @ g) * unit / sc.e
plasmon = sc.hbar * np.sqrt(density * sc.e**2 / (sc.epsilon_0 * sc.m_e)) / sc.e
assert abs(plasmon_ring / plasmon - 1) < 5e-3

# Matched constant against the full ring energy
S = 1e6
lower = 0.0
edges = np.linspace(np.log(1e-10), np.log(S), 17)
for lo, hi in zip(edges[:-1], edges[1:]):
    y, wy = gauss(lo, hi, 10)
    lower += sum(w * np.exp(s) * G(2 / (pi * np.exp(s))) for s, w in zip(y, wy))
lower *= 3 / (4 * pi)
b = -lower / A - np.log(S)
d = -E2[3] / A + 2 * np.log(cutoffs[3])
constant = A * (np.log(alpha) - b - d)
radii = [1e-6, 1e-5, 1e-4, 1e-2, 1e-1, 1.0, 4.0]
Ering = [ring_energy(r) for r in radii]
ring_slope = (Ering[1] - Ering[0]) / np.log(10)
assert abs(ring_slope - A) < 1e-5
assert abs(Ering[0] - A * np.log(radii[0]) - constant) < 2e-5


# Hartree-Fock gaps: exchange shape function near the Fermi surface
def exchange_shape(delta):
    return (-delta * (2 + delta) / (4 * (1 + delta))
            * np.log(np.abs((2 + delta) / delta)))


k_test = 1.5
exchange = dblquad(lambda c, k: 2 * pi * k * k
                   / (k_test**2 + k * k - 2 * k_test * k * c), 0, 1, -1, 1)[0]
assert abs(exchange / (4 * pi * (0.5 + exchange_shape(k_test - 1))) - 1) < 1e-6
xs, wxs = gauss(0, 1, 14)
X, U = [m.ravel() for m in np.meshgrid(xs, xs, indexing="ij")]
W = np.outer(wxs, wxs).ravel()


def shell(q, rs, hf):
    """Small-q shell of excitations, with kinetic or Hartree-Fock gaps."""
    gap = q * X
    if hf:
        gap = gap + 2 * alpha * rs / pi * (exchange_shape(-q * X * U)
                                           - exchange_shape(q * X * (1 - U)))
    return gap, 2 * pi * q * X * W


def hf_reduction(q, rs=1.0):
    return (pair_integral(*shell(q, rs, False))
            / pair_integral(*shell(q, rs, True)))


hf_qs = [1e-2, 1e-20, 1e-40]
reductions = [hf_reduction(q) for q in hf_qs]
hf_slope = (reductions[2] - reductions[1]) / np.log(hf_qs[1] / hf_qs[2])
assert abs(hf_slope / (alpha / pi) - 1) < 2e-3


def hf_shift(rs):
    """Change of the ring energy from q < 0.1 caused by exchange in the gaps."""
    total = 0.0
    edges = np.linspace(np.log(1e-4 * np.sqrt(alpha * rs)), np.log(0.1), 6)
    for lo, hi in zip(edges[:-1], edges[1:]):
        y, wy = gauss(lo, hi, 8)
        for s, w in zip(y, wy):
            q = np.exp(s)
            kap = alpha * rs / (pi * q) ** 2
            part = []
            for hf in (False, True):
                gap, weight = shell(q, rs, hf)
                part.append(weight @ solve_ring(gap, weight, kap)[1])
            total += w * q * (part[1] - part[0])
    return total * 3 / (4 * pi**2 * alpha * rs)


shifts = [hf_shift(r) for r in (1e-3, 1e-5)]
assert abs(shifts[1]) < 0.1 * abs(shifts[0]) and abs(shifts[1]) < 1e-4

# Numbers for the text
print(f"alpha = {alpha:.6f}")
print(f"C from double integral = {C_numeric:.6f}, formula {C:.6f}")
print(f"A = {A:.6f} hartree = {A * hartree_eV:.4f} eV")
print(f"I(q)/(4 pi^2 C q) at q=0.001: {pair_ratio:.6f}")
print("Second-order energy per electron, kinetic gaps:")
for c, e in zip(cutoffs, E2):
    print(f"  q_min = {c:.0e} kF: {e:.5f} hartree")
print(f"slope dE2/dln(q_min) = {second_slope:.6f} hartree; 2A = {2*A:.6f}")
print(f"third-order small-q coefficient of lambda^2 = {third:.5f}")
rs_ex = 0.01
print(f"r_s = {rs_ex}: q_TF = {np.sqrt(4*alpha*rs_ex/pi):.5f} kF")
print("q/kF, q*dE2/dq, q*dEring/dq (hartree), ratio ring/second:")
for q in (1.0, 0.3, 0.1, 0.03, 0.01, 0.001):
    e2, er = q * second_density(q), q * ring_density(q, rs_ex)
    print(f"  {q:5.3f}  {e2:.6f}  {er:.6f}  {er / e2:.5f}")
print(f"r_s = 1: kF = {kF:.5e} 1/m")
print(f"r_s = 1: plasmon energy, SI formula = {plasmon:.3f} eV")
print(f"r_s = 1: kappa*int g at q=0.001 kF = {plasmon_ring:.3f} eV")
print(f"matching numbers: b = {b:.5f}, d = {d:.5f}")
print(f"C_ring = {constant:.5f} hartree = {constant*hartree_eV:.4f} eV")
print("r_s, ring CCD energy, A ln r_s + C_ring (hartree/electron):")
for r, e in zip(radii, Ering):
    print(f"  {r:7.0e}  {e:.5f}  {A * np.log(r) + constant:.5f}")
print(f"ring slope, r_s 1e-6 to 1e-5 = {ring_slope:.6f} hartree")
print(f"lattice: full ring CCD = {lattice_full:.8f} model units")
print(f"lattice: factorized    = {lattice_factored:.8f} model units")
print(f"lattice: second order  = {lattice_second:.8f} model units")
print(f"largest CCD/frequency-integral deviation = {max(frequency_errors):.1e}")
print("HF gaps, r_s = 1: factor dividing second-order integrand:")
for q, r in zip(hf_qs, reductions):
    print(f"  q = {q:.0e} kF: {r:.4f}")
print(f"its slope in ln(1/q) = {hf_slope:.5f}; alpha/pi = {alpha/pi:.5f}")
print(f"HF-gap ring shift, q<0.1 kF, r_s=1e-3: {shifts[0]:.2e} hartree")
print(f"HF-gap ring shift, q<0.1 kF, r_s=1e-5: {shifts[1]:.2e} hartree")
print("all good")
```

Running it gives:

```
alpha = 0.521062
C from double integral = 0.204569, formula 0.204569
A = 0.031091 hartree = 0.8460 eV
I(q)/(4 pi^2 C q) at q=0.001: 1.000000
Second-order energy per electron, kinetic gaps:
  q_min = 1e-01 kF: -0.16892 hartree
  q_min = 1e-02 kF: -0.31203 hartree
  q_min = 1e-03 kF: -0.45521 hartree
  q_min = 1e-04 kF: -0.59839 hartree
slope dE2/dln(q_min) = 0.062181 hartree; 2A = 0.062181
third-order small-q coefficient of lambda^2 = 0.17753
r_s = 0.01: q_TF = 0.08145 kF
q/kF, q*dE2/dq, q*dEring/dq (hartree), ratio ring/second:
  1.000  -0.049951  -0.049822  0.99743
  0.300  -0.061045  -0.059186  0.96954
  0.100  -0.062055  -0.048897  0.78796
  0.030  -0.062170  -0.018330  0.29484
  0.010  -0.062180  -0.003462  0.05568
  0.001  -0.062181  -0.000045  0.00072
r_s = 1: kF = 3.62668e+10 1/m
r_s = 1: plasmon energy, SI formula = 47.132 eV
r_s = 1: kappa*int g at q=0.001 kF = 47.060 eV
matching numbers: b = 0.80909, d = 0.82586
C_ring = -0.07110 hartree = -1.9347 eV
r_s, ring CCD energy, A ln r_s + C_ring (hartree/electron):
    1e-06  -0.50063  -0.50063
    1e-05  -0.42904  -0.42904
    1e-04  -0.35746  -0.35746
    1e-02  -0.21447  -0.21428
    1e-01  -0.14404  -0.14269
    1e+00  -0.07880  -0.07110
    4e+00  -0.04681  -0.02800
ring slope, r_s 1e-6 to 1e-5 = 0.031091 hartree
lattice: full ring CCD = -0.53197289 model units
lattice: factorized    = -0.53197289 model units
lattice: second order  = -0.87664533 model units
largest CCD/frequency-integral deviation = 4.6e-06
HF gaps, r_s = 1: factor dividing second-order integrand:
  q = 1e-02 kF: 2.0413
  q = 1e-20 kF: 8.9169
  q = 1e-40 kF: 16.5552
its slope in ln(1/q) = 0.16586; alpha/pi = 0.16586
HF-gap ring shift, q<0.1 kF, r_s=1e-3: 7.10e-05 hartree
HF-gap ring shift, q<0.1 kF, r_s=1e-5: 2.25e-06 hartree
all good
```
